\section*{The Laue function and the response of thickness fringes}

\subsection*{Born amplitude of a finite crystal}

Premises: a monochromatic plane wave scatters once and elastically (first Born approximation, no absorption or refraction). The crystal has $N_1\times N_2\times N$ identical cells at $\mathbf R=n_1\mathbf a_1+n_2\mathbf a_2+n\mathbf c$, each with scattering-length density $\rho_0$. Let $\mathbf q=\mathbf k_{\rm out}-\mathbf k_{\rm in}$. Shifting the integration variable by $\mathbf R$ in each term factorises the amplitude:
\begin{equation}
A(\mathbf q)=\int\sum_{\mathbf R}\rho_0(\mathbf r-\mathbf R)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r
=F(\mathbf q)\sum_{\mathbf R}e^{-i\mathbf q\cdot\mathbf R},
\end{equation}
with the structure factor $F=\int\rho_0(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$.

Take $\mathbf c$ normal to $\mathbf a_1$ and $\mathbf a_2$, and $\mathbf q$ along $\mathbf c$ with $qc=2\pi l$. The in-plane sums give $N_1N_2$; the third is a geometric series. Hence $|A|^2=(N_1N_2)^2|F|^2S_N$, with the Laue function
\begin{equation}\label{eq:laue}
S_N(l)=\Bigl|\sum_{n=0}^{N-1}e^{-2\pi inl}\Bigr|^2=\frac{\sin^2(N\pi l)}{\sin^2(\pi l)}.
\end{equation}
Its period is 1. Write $l=l_0+x$ with integer $l_0$.
\begin{itemize}
\item Height: at $x=0$ all terms are in phase, so $S_N=N^2$.
\item Zeros: $x=m/N$ for integer $m$ not a multiple of $N$; the first lie at $\pm1/N$.
\item Area: integrating $\sum_{n,n'}e^{-2\pi i(n-n')l}$ over a period leaves the $N$ terms with $n=n'$, so the area is $N$.
\item Width: for $N\to\infty$ at fixed $y=\pi Nx$, $S_N/N^2\to\sin^2y/y^2$. This equals $1/2$ at $y=1.392$, so the full width at half maximum (FWHM) is $0.886/N$.
\item First side maximum, in the same limit: $\tan y=y$ gives $y=4.493$ and a height $1/(1+y^2)$, or 4.72\,\% of the peak.
\end{itemize}

\subsection*{Fringes in angle}

In a symmetric scan at glancing angle $\theta$ and wavelength $\lambda$, $l=2c\sin\theta/\lambda$. Define
\begin{equation}\label{eq:zeros}
\sin\theta_m=\frac{\lambda}{2c}\Bigl(l_0+\frac mN\Bigr).
\end{equation}
The Bragg angle is $\theta_B=\theta_0$, and the zeros around it are $\theta_{\pm1},\theta_{\pm2},\dots$ Define the fringe spacing, in $\theta$, as $D=(\theta_1-\theta_{-1})/2$. To first order in $1/N$, with thickness $t=Nc$,
\begin{equation}\label{eq:spacing}
D=\frac{\lambda}{2t\cos\theta_B}=\frac{\tan\theta_B}{l_0N}.
\end{equation}

\subsection*{Question}

Model a 50 nm epitaxial GaN layer with its $c$ axis normal to the surface and an assumed period $c=0.52$ nm. The nearest whole number of cells is $N=96$, so $t=49.9$ nm. Leave out the substrate amplitude and take $F$ constant across a peak and its fringes. Heights and areas refer to $S_N(l)$; all results are the model's.

For the order $l_0=2$ at $\lambda=0.154$ nm, $\theta_B=17.23^\circ$ and $D=0.0925^\circ$. Predict the sign and size of the response to each change, made singly:
\begin{enumerate}
\item[(a)] the thickness is doubled;
\item[(b)] the wavelength is halved;
\item[(c)] the order $l_0=4$ replaces $l_0=2$;
\item[(d)] the layer is heated by 300 K;
\item[(e)] half the area gains $\delta=4$ cells in thickness and half loses as many.
\end{enumerate}

\subsection*{Answers}

\paragraph{(a) Thickness.}
Reasoning: twice as many terms double the peak amplitude and first cancel at half the offset. The height should quadruple, the width halve and the area double.

Calculation: the height goes from 9216 to 36864 and the area from 96 to 192. Solving \eqref{eq:laue} for half height, the FWHM in $l$ falls from 0.00923 to 0.00461. The first side maximum is 4.72\,\% of the peak before and 4.72\,\% after.

\paragraph{(b) Wavelength.}
Reasoning: $S_N(l)$ does not contain $\lambda$. In \eqref{eq:spacing} the numerator halves, and $\cos\theta_B$ grows as the peak moves to a lower angle. So $D$ falls to less than half.

Calculation, with primes for the changed case:
\begin{equation}
\frac{D'}{D}=\frac{\cos\theta_B}{2\cos\theta_B'}=0.483.
\end{equation}

\paragraph{(c) Order.}
Reasoning: periodicity keeps the zeros $1/N$ apart in $l$. But $dl/d\theta=2c\cos\theta/\lambda$ is smaller at the higher angle, so the fringes widen in $\theta$.

Calculation:
\begin{equation}
\frac{D'}{D}=\frac{\cos\theta_B}{\cos\theta_B'}=1.19.
\end{equation}

\paragraph{(d) Temperature.}
The compiled linear expansion coefficient of GaN along $c$ is $\alpha=3.17$ ppm/K (Ioffe Institute). Assume that it is constant and that the substrate imposes no constraint. The strain is $\varepsilon=\alpha\,\Delta T=0.0951$\,\%.

Reasoning: $c$ grows at fixed $N$, so $\theta_B$ falls, and $D\propto\tan\theta_B$ falls with it.

Calculation: differentiating \eqref{eq:zeros} and \eqref{eq:spacing} gives, to first order in $\varepsilon$,
\begin{equation}
\Delta\theta_B=-\varepsilon\tan\theta_B=-\varepsilon l_0N\,D,
\qquad
\frac{\Delta D}{D}=-\frac{\varepsilon}{\cos^2\theta_B}.
\end{equation}
The peak moves by $-0.0169^\circ$, which is 0.183 of a fringe spacing. The spacing shrinks by 0.104\,\%.

\paragraph{(e) Uneven thickness.}
Assume that the two regions add in intensity.

Reasoning: their zeros no longer coincide near the peak, so the minima fill in. The area is linear in $N$ and stays fixed; the height is quadratic and rises.

Calculation: with $2\sin^2u=1-\cos2u$ and the addition theorem,
\begin{equation}
\bar S=\frac{S_{N+\delta}+S_{N-\delta}}{2}
=\frac{1-\cos(2\pi Nx)\cos(2\pi\delta x)}{2\sin^2(\pi x)}.
\end{equation}
The height is $N^2+\delta^2$, a rise of 0.174\,\%. At the former first zero, $\bar S=\sin^2(\pi\delta/N)/\sin^2(\pi/N)$, or 0.172\,\% of the new peak. The fringe term keeps its period $1/N$ but carries the factor $\cos(2\pi\delta x)$. This first vanishes at $x=1/(4\delta)$, which is 6 spacings from the peak, and there the fringes reverse contrast.

\subsection*{Angles compared}

The values below follow from \eqref{eq:zeros} without linearisation.
\begin{center}
\begin{tabular}{lccc}
Case & $\theta_B$ (deg) & $D$ (deg) & $D'/D$\\
\hline
Reference & 17.227 & 0.09253 & 1\\
(a) $2N$ & 17.227 & 0.04626 & 0.5000\\
(b) $\lambda/2$ & 8.515 & 0.04468 & 0.4829\\
(c) $l_0=4$ & 36.321 & 0.1097 & 1.1855\\
(d) heated & 17.210 & 0.09243 & 0.9990
\end{tabular}
\end{center}